# Dark chalcogen sites in STM: vacancy or substitutional oxygen?: a numerical check

```python
# Result under test: in a bond-orbital model of an MX2 monolayer, a chalcogen
# vacancy and a substitutional oxygen both look dark in constant-current STM,
# but only the vacancy has deep gap states, provided oxygen couples strongly:
#     tO^2/(Ec-eO) >= t^2/(Ec-eX),   with eO below the valence edge Ev.
# Symbols: eM metal-hybrid energy, eX and eO p energies of chalcogen and oxygen,
# t and tO bond couplings, w coupling of hybrids facing the same chalcogen,
# u coupling of hybrids on the same metal, Ev and Ec band edges.
# Energies in eV, lengths in angstrom. Round parameters, roughly MoS2-like.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq

eM, eX, t, w, u = 0.5, 0.0, 1.4, -0.2, -0.1
eO, tO = -1.5, 2.2
lattice, half_thickness, oxygen_drop = 3.16, 1.56, 0.5
work_function, z0 = 5.0, 5.0
A1 = lattice * np.array([1.0, 0.0])
A2 = lattice * np.array([0.5, np.sqrt(3) / 2])
STEPS = ((0, 0), (1, 0), (0, 1))


def decay(barrier_eV):
    """Vacuum decay constant in 1/angstrom."""
    return np.sqrt(2 * sc.m_e * barrier_eV * sc.e) / sc.hbar * 1e-10


kappa = decay(work_function)


def defect_bonds(L):
    c = L // 2
    return (c * L + c) * 6 + np.arange(3)


def solve(L, metal_energy=eM, impurity=None, vacancy=False, w_scale=1.0):
    """Eigenvalues and eigenvectors; rows are all hybrids, then all p orbitals.
    A removed p orbital keeps a row of zeros."""
    cell = np.arange(L * L)
    i, j = cell // L, cell % L
    metal = np.stack([((i + a) % L) * L + (j + b) % L for a, b in STEPS], axis=1)
    metal = np.repeat(metal[:, None, :], 2, axis=1).reshape(-1)
    n = metal.size
    chalcogen = np.arange(n) // 3
    one = np.eye(n)
    W = w * ((chalcogen[:, None] == chalcogen[None, :]) - one)
    W = W + u * ((metal[:, None] == metal[None, :]) - one)
    d = defect_bonds(L)
    for a in d:
        for b in d:
            if a != b:
                W[a, b] *= w_scale
    p_energy, coupling = np.full(n, eX), np.full(n, t)
    if impurity is not None:
        p_energy[d], coupling[d] = impurity
    H = np.block([[metal_energy * one + W, -np.diag(coupling)],
                  [-np.diag(coupling), np.diag(p_energy)]])
    keep = np.ones(2 * n, bool)
    if vacancy:
        keep[n + d] = False
    E, V = eigh(H[np.ix_(keep, keep)])
    C = np.zeros((2 * n, E.size))
    C[keep] = V
    return E, C


def edges(metal_energy=eM):
    """Band edges from the extreme eigenvalues of the hybrid coupling."""
    def branch(x, sign):
        h = metal_energy + x
        return (h + eX) / 2 + sign * np.sqrt(((h - eX) / 2) ** 2 + t * t)
    return branch(-w - u, -1), branch(2 * w + 5 * u, 1)


def gap_levels(E, Ev, Ec):
    return E[(E > Ev + 1e-6) & (E < Ec - 1e-6)]


def tails(L, z, lateral, drop):
    """Distance and angular factor of every orbital as seen from the tip."""
    S, M, P, site = [], [], [], None
    for i in range(L):
        for j in range(L):
            xy = (i + 1 / 3) * A1 + (j + 1 / 3) * A2
            for side in (1, -1):
                s = np.array([xy[0], xy[1], side * half_thickness])
                if i == L // 2 and j == L // 2 and side == 1:
                    site = s
                for a, b in STEPS:
                    m = np.append((i + a) * A1 + (j + b) * A2, 0.0)
                    flat = (m - s)[:2] / np.linalg.norm((m - s)[:2])
                    S.append(s)
                    M.append(m)
                    P.append(np.append(np.sqrt(2 / 3) * flat, -side / np.sqrt(3)))
    S, M, P = np.array(S), np.array(M), np.array(P)
    toward_metal = -(A1 + A2) / np.linalg.norm(A1 + A2)
    tip = site + np.append(lateral * toward_metal, z)
    hybrid_axis = (S - M) / np.linalg.norm(S - M, axis=1)[:, None]
    S = S.copy()
    S[defect_bonds(L), 2] -= drop
    rM, rS = tip - M, tip - S
    dM, dS = np.linalg.norm(rM, axis=1), np.linalg.norm(rS, axis=1)
    angM = (1 + np.sum(hybrid_axis * rM, axis=1) / dM) / 2
    angS = np.sum(P * rS, axis=1) / dS
    return np.append(dM, dS), np.append(angM, angS)


def current(system, L, z, window, lateral=0.0, drop=0.0, vacuum=None):
    """Sum of |psi|^2 at the tip; vacuum level given -> energy-dependent decay."""
    E, C = system
    chosen = (E > window[0]) & (E < window[1])
    d, ang = tails(L, z, lateral, drop)
    if vacuum is None:
        amplitude = ang * np.exp(-kappa * d) / d
        return np.sum((amplitude @ C[:, chosen]) ** 2)
    k = decay(vacuum - E[chosen])
    amplitude = (ang / d)[:, None] * np.exp(-d[:, None] * k[None, :])
    return np.sum(np.sum(amplitude * C[:, chosen], axis=0) ** 2)


def height(system, clean, L, window, drop=0.0, vacuum=None):
    target = current(clean, L, z0, window, vacuum=vacuum)
    f = lambda z: np.log(current(system, L, z, window, drop=drop,
                                 vacuum=vacuum) / target)
    return brentq(f, 2.0, 8.0, xtol=1e-5) - z0


L = 8
N = 6 * L * L
Ev, Ec = edges()
clean = solve(L)
vac = solve(L, vacancy=True)
oxy = solve(L, impurity=(eO, tO))
weak = solve(L, impurity=(eO, t))

# Clean band edges: diagonalization against the analytic bounds.
assert abs(clean[0][N - 1] - Ev) < 1e-9 and abs(clean[0][N] - Ec) < 1e-9

# Gap states of the three defects.
levels = gap_levels(vac[0], Ev, Ec)
oxy_levels = gap_levels(oxy[0], Ev, Ec)
weak_levels = gap_levels(weak[0], Ev, Ec)
assert Ev < eM + 2 * w < Ec and Ev < eM - w < Ec and Ev < eX < Ec
assert len(levels) == 3 and abs(levels[2] - levels[1]) < 1e-8
assert len(oxy_levels) == 0
assert len(weak_levels) >= 1 and Ec - weak_levels[0] > 0.1
a1, e_level = levels[0], levels[1]
left = (2 * N - 4) - 2 * np.sum(vac[0] < Ev + 1e-6)
assert left == 2

# Vacancy levels again, from zeros of the clean chalcogen Green function.
roots = []
for v in (np.ones(3) / np.sqrt(3), np.array([1, -1, 0]) / np.sqrt(2)):
    weight = (v @ clean[1][N + defect_bonds(L)]) ** 2
    G = lambda E: np.sum(weight / (E - clean[0]))
    roots.append(brentq(G, Ev + 1e-5, Ec - 1e-5, xtol=1e-12))
assert np.allclose(roots, [a1, e_level], atol=1e-7)

# Oxygen criterion, tested on both sides of its threshold.
threshold = lambda energy: t * np.sqrt((Ec - energy) / (Ec - eX))
rng = np.random.default_rng(4)
trials = 20
for energy in rng.uniform(-4.0, Ev - 0.1, trials):
    above = solve(3, impurity=(energy, 1.02 * threshold(energy)))[0]
    below = solve(3, impurity=(energy, 0.98 * threshold(energy)))[0]
    assert len(gap_levels(above, Ev, Ec)) == 0
    assert len(gap_levels(below, Ev, Ec)) >= 1
assert tO > threshold(eO)

# Strongly ionic case: the e levels leave the gap.
ionic_eM = 3.0
ionic = gap_levels(solve(6, metal_energy=ionic_eM, vacancy=True)[0],
                   *edges(ionic_eM))
assert len(ionic) == 1

# Images. The common Fermi level lies midway between a1 and e.
EF = (a1 + e_level) / 2
bias_filled, bias_empty, bias_wide, bias_gap = -2.2, 1.5, -4.0, 0.6
filled, empty = (EF + bias_filled, EF), (EF, EF + bias_empty)
wide, gap_window = (EF + bias_wide, EF), (EF, EF + bias_gap)
assert e_level < gap_window[1] < Ec
vf, of = height(vac, clean, L, filled), height(oxy, clean, L, filled, oxygen_drop)
ve, oe = height(vac, clean, L, empty), height(oxy, clean, L, empty, oxygen_drop)
assert max(vf, of, ve, oe) < -0.05
assert abs(of / vf - 1) < 0.5
I0 = current(clean, L, z0, filled)
ratio_v = current(vac, L, z0, filled) / I0
ratio_o = current(oxy, L, z0, filled, drop=oxygen_drop) / I0
estimate_v = np.log(ratio_v) / (2 * kappa)
estimate_o = np.log(ratio_o) / (2 * kappa)
assert abs(estimate_v / vf - 1) < 0.3 and abs(estimate_o / of - 1) < 0.3

# Oxygen depression: at the filled bias the cause is mainly the energy window.
# The wide-window heights use one fixed kappa for all states; the protrusion they
# give for oxygen at S height is an artefact of that approximation.
of_high = height(oxy, clean, L, filled, 0.0)
ow_low = height(oxy, clean, L, wide, oxygen_drop)
ow_high = height(oxy, clean, L, wide, 0.0)
oxygen_bonding = oxy[0][:3]
assert oxygen_bonding.max() < filled[0] < clean[0][0]
assert of_high < -0.1 and ow_low < ow_high - 0.1

# Gap signal off centre and its node over the centre.
side = 0.5 * lattice / np.sqrt(3)
signal_v = current(vac, L, z0, gap_window, lateral=side)
signal_o = current(oxy, L, z0, gap_window, lateral=side, drop=oxygen_drop)
node = current(vac, L, z0, gap_window) / signal_v
assert signal_v > 0 and signal_o == 0 and node < 1e-3

# Sizes of neglected effects.
vacuum = EF + work_function
vk = height(vac, clean, L, filled, vacuum=vacuum)
ok = height(oxy, clean, L, filled, oxygen_drop, vacuum=vacuum)
assert vk < -0.05 and ok < -0.05
relaxed = [gap_levels(solve(L, vacancy=True, w_scale=s)[0], Ev, Ec)
           for s in (0.5, 2.0)]
assert all(len(x) == 3 for x in relaxed)
small_clean, small_vac = solve(6), solve(6, vacancy=True)
size_level = np.max(np.abs(gap_levels(small_vac[0], Ev, Ec) - levels))
size_height = abs(height(small_vac, small_clean, 6, filled) - vf)
assert size_level < 0.02 and size_height < 0.02
temperature, spin_orbit, layer, permittivity = 77.0, 0.05, 6.0, 6.0
thermal = 3.5 * sc.k * temperature / sc.e
drop_fraction = (layer / permittivity) / (layer / permittivity + z0)

print(f"Inputs eM, eX, t, w, u: {eM}, {eX}, {t}, {w}, {u} eV")
print(f"Oxygen inputs eO, tO: {eO}, {tO} eV")
print(f"Lattice constant, half thickness: {lattice}, {half_thickness} angstrom")
print(f"Oxygen lowering, tip height z0: {oxygen_drop}, {z0} angstrom")
print(f"Work function: {work_function} eV; kappa: {kappa:.3f} 1/angstrom")
print(f"Supercell: {L} x {L} cells, {N} bonds")
print(f"Hybrid coupling range: {2*w+5*u:.2f} to {-w-u:.2f} eV")
print(f"Band edges Ev, Ec: {Ev:.3f}, {Ec:.3f} eV; gap {Ec-Ev:.3f} eV")
print(f"Outer band limits: {clean[0][0]:.3f}, {clean[0][-1]:.3f} eV")
print(f"Bare dangling levels a1, e: {eM+2*w:.3f}, {eM-w:.3f} eV")
print(f"Vacancy levels a1, e (twofold): {a1:.3f}, {e_level:.3f} eV")
print(f"Green-function zeros a1, e: {roots[0]:.3f}, {roots[1]:.3f} eV")
print(f"a1 and e above Ev: {a1-Ev:.3f}, {e_level-Ev:.3f} eV")
print(f"e below Ec: {Ec-e_level:.3f} eV")
print(f"Electrons left in vacancy gap levels: {left}")
print(f"Gap states, vacancy / oxygen: {len(levels)} / {len(oxy_levels)}")
print(f"Threshold oxygen coupling: {threshold(eO):.3f} eV")
print(f"Oxygen with tO = t: {len(weak_levels)} gap state(s), "
      f"lowest {weak_levels[0]:.3f} eV, {Ec-weak_levels[0]:.3f} eV below Ec")
print(f"Random oxygen energies tested on both sides: {trials}")
print(f"Ionic case eM = {ionic_eM} eV: {len(ionic)} vacancy gap state(s)")
print(f"Fermi level used: {EF:.3f} eV")
print(f"Biases filled, empty, wide, gap: {bias_filled}, {bias_empty}, "
      f"{bias_wide}, {bias_gap} V")
print(f"Filled current ratio, vacancy / oxygen: {ratio_v:.3f} / {ratio_o:.3f}")
print(f"Filled height, vacancy / oxygen: {vf:.3f} / {of:.3f} angstrom")
print(f"Logarithm estimate, vacancy / oxygen: {estimate_v:.3f} / "
      f"{estimate_o:.3f} angstrom")
print(f"Empty height, vacancy / oxygen: {ve:.3f} / {oe:.3f} angstrom")
print(f"Oxygen bonding levels: {np.round(oxygen_bonding, 3).tolist()} eV")
print(f"Filled height, oxygen kept at S height: {of_high:.3f} angstrom")
print(f"Wide-window height at fixed kappa, oxygen lowered / at S height: {ow_low:.3f} / "
      f"{ow_high:.3f} angstrom")
print(f"Off-centre tip displacement: {side:.3f} angstrom")
print(f"Gap signal / clean filled current, vacancy: {signal_v/I0:.2e}")
print(f"Gap signal / clean filled current, oxygen: {signal_o/I0:.2e}")
print(f"Vacancy gap signal, centre / off centre: {node:.1e}")
print(f"Energy-dependent decay, filled height vacancy / oxygen: {vk:.3f} / "
      f"{ok:.3f} angstrom")
print(f"Vacancy levels, local w halved: {np.round(relaxed[0], 3).tolist()} eV")
print(f"Vacancy levels, local w doubled: {np.round(relaxed[1], 3).tolist()} eV")
print(f"6 x 6 versus 8 x 8 cell: level change {1000*size_level:.2f} meV, "
      f"height change {size_height:.4f} angstrom")
print(f"Thermal width 3.5 kT at {temperature:.0f} K: {1000*thermal:.1f} meV")
print(f"Rough spin-orbit splitting / e depth: {spin_orbit/(Ec-e_level):.2f}")
print(f"Rough layer thickness, permittivity: {layer} angstrom, {permittivity}")
print(f"Low estimate of voltage fraction in layer (tip height counted as all vacuum): {drop_fraction:.3f}; "
      f"at filled bias {abs(bias_filled)*drop_fraction:.2f} V, "
      f"at gap bias {bias_gap*drop_fraction:.2f} V")
print("all assertions hold")
```

Printed output:

```
Inputs eM, eX, t, w, u: 0.5, 0.0, 1.4, -0.2, -0.1 eV
Oxygen inputs eO, tO: -1.5, 2.2 eV
Lattice constant, half thickness: 3.16, 1.56 angstrom
Oxygen lowering, tip height z0: 0.5, 5.0 angstrom
Work function: 5.0 eV; kappa: 1.146 1/angstrom
Supercell: 8 x 8 cells, 384 bonds
Hybrid coupling range: -0.90 to 0.30 eV
Band edges Ev, Ec: -1.056, 1.214 eV; gap 2.270 eV
Outer band limits: -1.614, 1.856 eV
Bare dangling levels a1, e: 0.100, 0.700 eV
Vacancy levels a1, e (twofold): 0.098, 0.678 eV
Green-function zeros a1, e: 0.098, 0.678 eV
a1 and e above Ev: 1.154, 1.734 eV
e below Ec: 0.536 eV
Electrons left in vacancy gap levels: 2
Gap states, vacancy / oxygen: 3 / 0
Threshold oxygen coupling: 2.093 eV
Oxygen with tO = t: 1 gap state(s), lowest 0.884 eV, 0.331 eV below Ec
Random oxygen energies tested on both sides: 20
Ionic case eM = 3.0 eV: 1 vacancy gap state(s)
Fermi level used: 0.388 eV
Biases filled, empty, wide, gap: -2.2, 1.5, -4.0, 0.6 V
Filled current ratio, vacancy / oxygen: 0.439 / 0.408
Filled height, vacancy / oxygen: -0.358 / -0.390 angstrom
Logarithm estimate, vacancy / oxygen: -0.359 / -0.391 angstrom
Empty height, vacancy / oxygen: -0.505 / -0.284 angstrom
Oxygen bonding levels: [-3.048, -2.866, -2.866] eV
Filled height, oxygen kept at S height: -0.371 angstrom
Wide-window height at fixed kappa, oxygen lowered / at S height: -0.226 / 0.088 angstrom
Off-centre tip displacement: 0.912 angstrom
Gap signal / clean filled current, vacancy: 3.17e-03
Gap signal / clean filled current, oxygen: 0.00e+00
Vacancy gap signal, centre / off centre: 2.2e-20
Energy-dependent decay, filled height vacancy / oxygen: -0.283 / -0.408 angstrom
Vacancy levels, local w halved: [0.292, 0.583, 0.583] eV
Vacancy levels, local w doubled: [-0.292, 0.866, 0.866] eV
6 x 6 versus 8 x 8 cell: level change 0.00 meV, height change 0.0000 angstrom
Thermal width 3.5 kT at 77 K: 23.2 meV
Rough spin-orbit splitting / e depth: 0.09
Rough layer thickness, permittivity: 6.0 angstrom, 6.0
Low estimate of voltage fraction in layer (tip height counted as all vacuum): 0.167; at filled bias 0.37 V, at gap bias 0.10 V
all assertions hold
```
